\section*{The backward transport equation for projected ranges, derived in two ways}

\section{An ion that forgets its past but not its direction}

An ion enters an amorphous target, loses energy to electrons along its way, and is turned by collisions with nuclei until it stops. Two ions with the same initial energy stop at different depths because their collisions differ. The depth distribution could be found by following the whole population of moving ions. But if just the final depth is wanted, there is another way to ask the question: how does the distribution of the final depth depend on the energy and direction with which the ion starts? An equation in these starting variables is called a backward equation.

Let $x$ be the depth coordinate, $\eta$ the cosine of the angle between the velocity and the $x$ axis, and $E$ the kinetic energy. An ion starts at $x=0$ with $(E,\eta)$. The probability that it comes to rest between $x$ and $x+dx$ is $F(x,E,\eta)\,dx$. The projected-range distribution is $F(x,E,1)$. The target has atomic density $N$ and fills all space, so an ion may cross $x=0$ and return. It is homogeneous, isotropic and random: for a given present energy, the chance of a nuclear collision in the next path element does not depend on the previous collisions.

A nuclear collision transfers energy $T$ with differential cross section $d\sigma(E,T)$. It is elastic, with a target atom at rest. With $\mu=M_2/M_1$, the target-to-ion mass ratio, and $t=T/E$, momentum conservation reads
\begin{equation}
2M_2T=2M_1E+2M_1(E-T)-4M_1\sqrt{E(E-T)}\cos\varphi .
\end{equation}
Solving for the laboratory deflection angle $\varphi$ gives
\begin{equation}
\cos\varphi=\frac{1-(1+\mu)t/2}{\sqrt{1-t}},\qquad
0\le t\le\gamma=\frac{4\mu}{(1+\mu)^2}. \label{eq:angle}
\end{equation}
The azimuth $\chi$ of the deflection is uniformly distributed, and the new direction cosine is
\begin{equation}
\eta'=\eta\cos\varphi+\sqrt{1-\eta^2}\,\sin\varphi\cos\chi .
\end{equation}
Angle brackets $\langle\cdots\rangle$ denote the average over $\chi$. Electronic loss is taken as continuous and without deflection, $dE/ds=-NS_e(E)$ along the path $s$. The result to be derived is
\begin{equation}
-\eta\frac{\partial F}{\partial x}
=N\!\int\! d\sigma\,\bigl[F(x,E,\eta)-\langle F(x,E-T,\eta')\rangle\bigr]
+NS_e(E)\frac{\partial F}{\partial E}, \label{eq:lss}
\end{equation}
with $F(x,0,\eta)=\delta(x)$. This is the Lindhard--Scharff--Schi{\o}tt equation. Since $F$ can contain delta peaks, it is understood after multiplication by a smooth function of $x$ and integration.

\section{First derivation: condition on the first collision}

Suppose first that the total cross section $\sigma(E)=\int d\sigma$ is finite, so that there is a first collision. Before it, the ion flies straight and its energy $\varepsilon(s)$ obeys
\begin{equation}
\frac{d\varepsilon}{ds}=-NS_e(\varepsilon),\qquad \varepsilon(0)=E .
\end{equation}
Let $s_0$ be the path after which electronic loss alone would stop it, assumed finite. The probability $p(s)$ of no collision up to $s$ obeys $dp/ds=-N\sigma(\varepsilon(s))\,p$, hence
\begin{equation}
p(s)=e^{-A(s)},\qquad A(s)=\int_0^s N\sigma(\varepsilon(u))\,du .
\end{equation}

There are two exclusive cases. Either the ion never collides and stops at $x=\eta s_0$, or its first collision lies in some element $ds$ at depth $\eta s$. In the second case the ion starts afresh from there with energy $\varepsilon(s)-T$ and direction $\eta'$. Because the medium is homogeneous, the remaining displacement $x-\eta s$ has the same distribution $F$. With
\begin{equation}
Q(x,E,\eta)=N\!\int\! d\sigma(E,T)\,\langle F(x,E-T,\eta')\rangle ,
\end{equation}
the sum of the two cases is
\begin{equation}
F(x,E,\eta)=e^{-A(s_0)}\delta(x-\eta s_0)
+\int_0^{s_0}\!dv\,e^{-A(v)}Q(x-\eta v,\varepsilon(v),\eta). \label{eq:renewal}
\end{equation}

To turn this into a differential equation, apply it to an ion that starts from a later point $s$ of the same straight flight. Its energy is $\varepsilon(s)$, its remaining collision-free path is $s_0-s$, and its survival exponent after a further path $u$ is $A(s+u)-A(s)$. Therefore
\begin{align}
F(x-\eta s,\varepsilon(s),\eta)={}&e^{-A(s_0)+A(s)}\delta(x-\eta s_0)\nonumber\\
&+\int_0^{s_0-s}\!du\,e^{-A(s+u)+A(s)}\,Q(x-\eta(s+u),\varepsilon(s+u),\eta).
\end{align}
Multiply by $e^{-A(s)}$ and put $v=s+u$. The right side becomes that of \eqref{eq:renewal} with the lower limit $s$ in place of $0$. Subtraction removes the delta term and the common part of the integral:
\begin{equation}
F(x,E,\eta)-e^{-A(s)}F(x-\eta s,\varepsilon(s),\eta)
=\int_0^s\!dv\,e^{-A(v)}Q(x-\eta v,\varepsilon(v),\eta).
\end{equation}
Now differentiate at $s=0$. On the left, $A'(0)=N\sigma(E)$ and $\varepsilon'(0)=-NS_e(E)$, so
\begin{equation}
N\sigma F+\eta\frac{\partial F}{\partial x}+NS_e\frac{\partial F}{\partial E}=Q .
\end{equation}
Moving $\eta\,\partial F/\partial x$ to the other side and writing $\sigma F=\int d\sigma\,F$ gives \eqref{eq:lss}. The minus sign on its left comes from the shift of origin: flying forward by $\eta s$ shortens the displacement that is still to be made.

A limiting case checks the signs. Without nuclear collisions, $F=\delta(x-\eta s_0(E))$ with $ds_0/dE=1/(NS_e)$. Then $NS_e\,\partial F/\partial E=-\eta\,\delta'(x-\eta s_0)$, which equals $-\eta\,\partial F/\partial x$.

\section{Second derivation: the adjoint of the forward balance}

The second route starts from the moving population. Let $n(x,E,\eta,s)$ be the density of ions still moving after path length $s$, all started at $(x_0,E_0,\eta_0)$. Let $w(E,\eta\to E',\eta')$ be the collision probability per path length and per unit final $E'$ and $\eta'$. Counting arrivals and departures gives the forward equation
\begin{align}
\frac{\partial n}{\partial s}={}&-\eta\frac{\partial n}{\partial x}
+\frac{\partial}{\partial E}\bigl[NS_e(E)\,n\bigr]\nonumber\\
&+\int\! dE'd\eta'\bigl[w(E',\eta'\to E,\eta)\,n(x,E',\eta',s)
-w(E,\eta\to E',\eta')\,n(x,E,\eta,s)\bigr]. \label{eq:forward}
\end{align}
Here $S_e$ stands inside the derivative, because $NS_en$ is a flux of ions down the energy axis. Suppose that the ions lose the last of their energy to electrons, as in the hard-sphere model below. The value of this flux at $E\to0$, called $J(x,\eta,s)$, then feeds the density $\rho(x,s)$ of stopped ions:
\begin{equation}
\frac{\partial\rho}{\partial s}=\int d\eta\,J(x,\eta,s).
\end{equation}

Choose a smooth function $h$ of the final depth that vanishes far away. For an ion now at $(x,E,\eta)$, the expected value of $h$ at rest is
\begin{equation}
u(x,E,\eta)=\int dX\,h(X)\,F(X-x,E,\eta),\qquad u(x,0,\eta)=h(x).
\end{equation}
At any path length $s$, each ion has either stopped, and contributes $h$, or is moving, and contributes $u$. The total is the expectation at the start and cannot depend on $s$:
\begin{equation}
\int\! dx\,\rho\,h+\int\! dx\,dE\,d\eta\;n\,u=u(x_0,E_0,\eta_0). \label{eq:const}
\end{equation}

Differentiate with respect to $s$ and insert \eqref{eq:forward}. Three integrals are needed. In the first, integration by parts in $x$ has no boundary term, since $n$ vanishes far away:
\begin{equation}
-\int u\,\eta\,\frac{\partial n}{\partial x}=\int n\,\eta\,\frac{\partial u}{\partial x}.
\end{equation}
In the second, the lower limit $E=0$ contributes:
\begin{equation}
\int u\,\frac{\partial(NS_en)}{\partial E}
=-\int dx\,d\eta\,h\,J-\int n\,NS_e\frac{\partial u}{\partial E}.
\end{equation}
In the third, exchange the names of primed and unprimed variables in the arrival term. Each collision then replaces $u$ before it by $u$ after it:
\begin{equation}
\int u\,(\text{collision terms})=\int n\,N\!\int\! d\sigma\,
\bigl[\langle u(x,E-T,\eta')\rangle-u(x,E,\eta)\bigr].
\end{equation}
The term $-\int hJ$ cancels $\int h\,\partial\rho/\partial s$. What remains is
\begin{equation}
\int n\left\{\eta\frac{\partial u}{\partial x}-NS_e\frac{\partial u}{\partial E}
-N\!\int\! d\sigma\,[u-\langle u'\rangle]\right\}=0 ,
\end{equation}
where $u'=u(x,E-T,\eta')$. As $s\to0$, $n$ shrinks to a delta function at the starting point, so the brace vanishes there; the starting point is arbitrary. Finally, $u$ depends on $x$ through $F(X-x,\ldots)$, so $\partial/\partial x$ acts as $-\partial/\partial X$ on $F$. Since $h$ is arbitrary, its factor must vanish:
\begin{equation}
-\eta\frac{\partial F}{\partial X}-NS_e\frac{\partial F}{\partial E}
-N\!\int\! d\sigma\,[F-\langle F'\rangle]=0 ,
\end{equation}
which is \eqref{eq:lss} again. The integration by parts has moved $S_e$ outside the derivative.

\section{What each derivation assumes}

Both use independent collisions, homogeneity and continuous electronic loss. A crystal violates the first assumption when successive collisions are correlated, as in channelling. A layered target violates the second: $F$ then depends on the starting depth and the final depth separately. If electronic losses $T_e$ were kept as discrete events with cross section $d\sigma_e$, expansion would give
\begin{equation}
N\!\int\! d\sigma_e[F(E)-F(E-T_e)]=NS_e\frac{\partial F}{\partial E}
-\frac N2\int\! d\sigma_e\,T_e^2\,\frac{\partial^2F}{\partial E^2}+\cdots
\end{equation}
with $S_e=\int d\sigma_e\,T_e$. The second term, electronic straggling, is left out here.

The first derivation needs a finite $\sigma$, but asks little of $F$: differentiability along the flight follows from \eqref{eq:renewal}. It also displays the uncollided peak. The second needs a forward equation, a $u$ smooth enough for the integrations by parts, and control of the flux at zero energy. As written, it assumes that electronic loss brings the ions to rest; where nuclear collisions do so, as in the last section, the flux they carry to $E=0$ must be counted as well. In return, once its arrival and departure terms are combined, the second derivation needs only the difference $u-\langle u'\rangle$ and not $\sigma$ by itself.

That difference decides what happens when soft collisions make $\sigma$ infinite. For small $t$, \eqref{eq:angle} gives $\cos\varphi\simeq1-\mu t/2$, so $\varphi^2\simeq\mu t$. To this order $\langle\eta'-\eta\rangle=-\eta\varphi^2/2$ and $\langle(\eta'-\eta)^2\rangle=(1-\eta^2)\varphi^2/2$. For smooth $F$,
\begin{equation}
F-\langle F'\rangle\simeq T\frac{\partial F}{\partial E}
-\frac{\mu T}{4E}\frac{\partial}{\partial\eta}\left[(1-\eta^2)\frac{\partial F}{\partial\eta}\right].
\end{equation}
Both terms are proportional to $T$. The collision integral therefore converges at small $T$ if $\int T\,d\sigma$ does. The first derivation reaches this case by cutting off soft collisions and then removing the cut-off.

\section{From the distribution to its moments}

Setting $\eta=1$ in \eqref{eq:lss} does not close the equation, because $\eta'\ne1$ after a deflection. Moments do close. Let $M_n(E,\eta)=\int x^nF\,dx$; from here on $M_1$ and $M_2$ denote these moments, and the masses enter only through $\mu$. Integration by parts gives $-\eta\int x^n\,\partial_xF\,dx=n\eta M_{n-1}$, so
\begin{equation}
n\eta M_{n-1}=N\!\int\! d\sigma\,[M_n-\langle M_n'\rangle]+NS_e\frac{\partial M_n}{\partial E}.
\end{equation}
For $n=1$, $M_0=1$. Try $M_1=\eta R_p(E)$. Since $\langle\eta'\rangle=\eta\cos\varphi$, the factor $\eta$ cancels:
\begin{equation}
1=N\!\int\! d\sigma\,[R_p(E)-\cos\varphi\,R_p(E-T)]+NS_e\frac{dR_p}{dE},\quad R_p(0)=0. \label{eq:rp}
\end{equation}

For $n=2$ the source is $2\eta^2R_p=\tfrac23R_p+\tfrac43R_pP_2(\eta)$, with $P_2=(3\eta^2-1)/2$. Write $M_2=U(E)+W(E)P_2(\eta)$. The addition theorem gives $\langle P_2(\eta')\rangle=P_2(\eta)P_2(\cos\varphi)$, and the two parts separate:
\begin{align}
\tfrac23R_p&=N\!\int\! d\sigma\,[U(E)-U(E-T)]+NS_eU', \label{eq:u}\\
\tfrac43R_p&=N\!\int\! d\sigma\,[W(E)-P_2(\cos\varphi)W(E-T)]+NS_eW'.
\end{align}
The variance of the projected range is $U+W-R_p^2$.

\section{A model with hard spheres}

Take $\mu=2$, hence $\gamma=8/9$, a constant mean free path $\lambda=1/(N\sigma)=20$ nm, and $T$ uniform between $0$ and $\gamma E$. Let $NS_e=K\sqrt E$ with $K=0.1$ keV$^{1/2}$/nm. These are round parameters, not those of a material. At $E=100$ keV the electronic loss is 1 keV/nm and the nuclear loss is $\gamma E/(2\lambda)=2.22$ keV/nm. The collision-free path is $s_0=2\sqrt E/K=200$ nm.

Insert $R_p=\sum_{j\ge1}a_jE^{j/2}$ in \eqref{eq:rp} and let $c_j$ be the collision average of $\cos\varphi\,(1-t)^{j/2}$. The coefficient of $E^{j/2}$ gives
\begin{equation}
\frac{K(j+1)}2a_{j+1}+\frac{1-c_j}{\lambda}a_j=\delta_{j0},\qquad a_0=0 .
\end{equation}
Since $|c_j|\le1$, $|a_{j+1}/a_j|\le4/[K\lambda(j+1)]$, and the series converges at every energy. Its first term is the straight path $s_0$; the others contain the collisions. The results are:
\begin{center}
\begin{tabular}{rrr}
$E$ (keV) & $R_p$ (nm) & straggling (nm)\\
25 & 29.39 & 27.20\\
50 & 30.21 & 32.09\\
100 & 30.32 & 36.60
\end{tabular}
\end{center}
Here straggling is the standard deviation. Direct simulation of 600\,000 paths at 100 keV gives $R_p=30.29\pm0.05$ nm. The first four moments were tested against this simulation within five standard errors.

The near-constancy of $R_p$ follows from \eqref{eq:rp}. With $y=\sqrt{1-t}$, the mean cosine is
\begin{equation}
c_0=\frac98\int_0^{8/9}\!\frac{1-3t/2}{\sqrt{1-t}}\,dt
=\frac94\int_{1/3}^1\!\left(-\frac12+\frac{3y^2}2\right)dy=\frac13 .
\end{equation}
A constant $R_\infty=\lambda/(1-c_0)=30$ nm satisfies \eqref{eq:rp}, though not $R_p(0)=0$. The deviation $D=R_p-R_\infty$ obeys the equation without the source. With $L=2\sqrt E/K$ as variable, its solution is
\begin{equation}
D(L)=-R_\infty e^{-L/\lambda}+\int_0^L\frac{dL'}{\lambda}\,e^{-(L-L')/\lambda}\,
\overline{\cos\varphi\,D}(L'), \label{eq:dev}
\end{equation}
where the bar averages over collisions at $L'$, with $D$ taken after the loss. Because $|\cos\varphi|\le1$, $|D|$ stays at or below $R_\infty$. At high energy the ion keeps at least $E/9$ in a collision, so the largest late values of $|D|$ are bounded by the mean of $|\cos\varphi|$, which is less than one, times themselves. Hence $D\to0$: in this model $R_p$ tends to 30 nm. The plateau depends on the constant mean free path and is not a rule for real ions: in the last section, where the collision rate falls as $1/E$, $R_p$ grows in proportion to $E$.

At 100 keV, $R_p$ lies above this limit and is falling, with slope $-0.00139$ nm/keV. A small increase of the initial energy here slightly reduces the mean depth. The terms of \eqref{eq:rp} are
\begin{equation}
\frac{30.3156-10.2878}{20}+1.000\times(-0.00139)=1.00139-0.00139=1 .
\end{equation}
Equation \eqref{eq:dev} shows what lifts $R_p$ above the limit. $D$ starts negative. At its first zero the integral must be positive, although $D<0$ at all lower energies. This requires collisions with $\cos\varphi<0$, which by \eqref{eq:angle} have $t>2/3$. An ion thrown back keeps less than a third of its energy. From 100 keV or below, this leaves it under 33.3 keV, below the first zero of $D$ near 38 keV, so it travels back less far on average than $R_\infty$. At higher energies this no longer holds for every such ion, and $D$ changes sign again between 400 and 1000 keV on its way to zero.

The straggling, in contrast, keeps growing in the table. A constant $U$ would make the right side of \eqref{eq:u} zero, while the left side tends to 20 nm; the mean square depth has no plateau of this kind. The mean path length is 89.7 nm, about three times $R_p$.

The distribution is broad enough to reach behind the starting plane: in the simulation 20.3\% of the ions end at $x<0$, but 23.7\% visit $x<0$ at some time. If the target ended at $x=0$ with vacuum outside, and ions left freely, the second fraction would be lost. Cutting $F$ off at $x=0$ would therefore not give the implanted profile. The boundary breaks the homogeneity used in both derivations.

Four moments do not determine $F$, but its Fourier transform $G=\int e^{iqx}F\,dx$, if known for all $q$, does. Equation \eqref{eq:lss} becomes
\begin{equation}
iq\eta G=N\!\int\! d\sigma\,[G-\langle G'\rangle]+NS_e\frac{\partial G}{\partial E}.
\end{equation}
Its series solution was inserted in the transform of \eqref{eq:renewal} for an oblique start, $E=60$ keV, $\eta=0.6$, $q=0.03$ nm$^{-1}$. The two sides, evaluated by quadrature and by series, differ by $3\times10^{-14}$ in absolute value. This tests the passage between the integral and differential forms at that point, azimuthal average included.

\section{A second case: infinitely many soft collisions}

Now let $S_e=0$ and $N\,d\sigma=B\,E^{-1/2}T^{-3/2}dT$, with $B=1$ keV/nm and again $\mu=2$. Retain $T>\delta E$. Without electronic loss $s_0$ is infinite and a first collision is certain. The delta term in \eqref{eq:renewal} is then absent, and the rest of the first derivation holds unchanged. The collision rate
\begin{equation}
N\sigma=\frac BE\int_\delta^\gamma t^{-3/2}dt=\frac{2B}E\left(\delta^{-1/2}-\gamma^{-1/2}\right)
\end{equation}
diverges as $\delta\to0$. Inserting $R_p=aE$ in \eqref{eq:rp}, with $T=tE$, gives $aBI=1$ and
\begin{equation}
R_p=\frac E{BI(\delta)},\qquad
I(\delta)=\int_\delta^\gamma t^{-3/2}\,[1-(1-t)\cos\varphi]\,dt .
\end{equation}
For small $t$ the bracket is $(1+\mu/2)t=2t$, so $I$ converges and $I(0)-I(\delta)\simeq4\sqrt\delta$. The cut-off thus lengthens the range by the relative amount $4\sqrt\delta/I(0)$ to leading order.

At 100 keV, $\delta=10^{-2}$ gives $R_p=33.72$ nm; simulation with the same cut-off gives $33.79\pm0.07$ nm. For $\delta=10^{-4}$ and $10^{-6}$ the equation gives 30.07 and 29.75 nm, and for $\delta=0$ it gives 29.71 nm. Between the last two cut-offs the collision rate at the start rises from 1.98 to 19.98 per nm, while the excess range falls by a factor of 10.1, close to the factor of 10 expected from $\sqrt\delta$. The first-collision argument loses its first collision in this limit, but the mean range obtained from its equation remains finite. The numerical output gives the values in full.

\section*{Values computed for the example and the checks}
\begin{verbatim}
MODEL 1: hard spheres with electronic loss K sqrt(E)
mass ratio target/ion = 2.0, max T/E = 0.8889
mean free path = 20.0 nm, K = 0.10 keV^0.5/nm
start energy = 100.0 keV
electronic loss at start = 1.000 keV/nm
nuclear loss at start = 2.222 keV/nm
collision-free stopping path = 200.0 nm
probability of no collision = 4.540e-05
mean cosine of deflection = 0.33333
from backward equation: E/keV, R_p/nm, straggling/nm, skew, kurtosis
    25.0   29.3894   27.1984   0.3857   2.6648
    50.0   30.2114   32.0941   0.5046   3.1249
   100.0   30.3156   36.5990   0.5186   3.4349
simulated ions = 600000
simulated R_p = 30.2888 +- 0.0473 nm
simulated straggling = 36.6102 nm
simulated skewness = 0.5150
simulated kurtosis = 3.4300
mean path length, equation = 89.6690 nm
mean path length, simulated = 89.6634 +- 0.0369 nm
mean number of collisions, simulated = 4.486
fraction ending at x<0, simulated = 0.2029
fraction ever at x<0, simulated = 0.2371
characteristic function at start energy, eta=1:
  q = 0.02 /nm: equation 0.64644 +0.41686 i
    simulated 0.64644 +0.41655 i, error 0.00060
  q = 0.05 /nm: equation 0.11408 +0.20613 i
    simulated 0.11314 +0.20585 i, error 0.00090
first-collision test: E=60 keV, eta=0.6, q=0.03 /nm
  integral side = 0.58660746 +0.33326543 i
  series side   = 0.58660746 +0.33326543 i
  absolute difference = 3.4e-14
balance of the R_p equation at start energy (dimensionless):
  slope dR_p/dE = -0.00139 nm/keV
  mean of cos(phi) R_p(E-T) = 10.2878 nm
  nuclear part = 1.00139
  electronic part = -0.00139
MODEL 2: power-law cross section, no electronic loss
B = 1.0 keV/nm, start energy = 100.0 keV
simulated R_p, cut 0.01 = 33.7895 +- 0.0710 nm
cut T/E, collisions per nm at start, R_p/nm from equation
  1e-02     0.1788    33.7158
  1e-04     1.9788    30.0702
  1e-06    19.9788    29.7482
  limit of zero cut: R_p = 29.7128 nm
excess ratio for cuts 1e-4 and 1e-6 = 10.108
\end{verbatim}
